# Electron spill-out from a metal slab in a sawtooth field: test program

```python
"""
Result under test: without smearing, a metal slab (work function W) in a
sawtooth field cannot lose electrons to the artificial potential minimum while
the distance d from its surface to that minimum is below W/F. In a frozen
one-electron potential, confinement delays the onset to about
W/F + a1*l - 1/kappa. In a self-consistent semilocal calculation, the
exchange-correlation potential of the spilled charge makes the onset earlier.
F: slope of electron energy in vacuum (eV/nm); l: Airy length (nm);
a1: first Airy zero (positive); kappa: decay constant in the sawtooth wall.
Energies in eV from the Fermi level, lengths in nm. The slab is a model well.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

W = 4.5              # work function, eV
E0 = 2.0             # applied field, V/nm
SLAB = 1.0           # electrical slab thickness, nm
DEPTH = 6.0          # model band bottom below Fermi level, eV
KT = 0.1             # Fermi-Dirac smearing, eV
RAMP = 0.2           # finite width of field reversal, nm
EPS_FILM = 30.0      # rough relative permittivity of hafnia film
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18     # eV nm^2
A1 = -ai_zeros(1)[0][0]


def vacuum_slope(applied, d, corrected):
    """Vacuum field for a centred slab, with or without dipole correction."""
    return applied if corrected else applied * (SLAB + 2 * d) / (2 * d)


def airy_length(slope):
    return (H2M / slope) ** (1 / 3)


def onset_airy(applied, corrected=True):
    """Distance at which the level in the minimum meets the Fermi level."""
    def mismatch(d):
        slope = vacuum_slope(applied, d, corrected)
        length = airy_length(slope)
        x = (slope * d - W) / (slope * length)
        kappa = np.sqrt((slope * d + W) / H2M)
        ai, aip, _, _ = airy(-x)
        return aip - kappa * length * ai
    start = W / applied - (0 if corrected else SLAB / 2)
    return brentq(mismatch, start, start + 3.2 * airy_length(applied))


def cell_level(d, corrected=True, ramp=0.0, n=640):
    """Lowest vacuum-localised level from diagonalising the periodic cell."""
    slope = vacuum_slope(E0, d, corrected)
    cell = SLAB + 2 * d + ramp
    h = cell / n
    z = -cell / 2 + (np.arange(n) + 0.5) * h
    out = np.abs(z) - SLAB / 2
    drop = slope * np.minimum(out, d)
    if ramp > 0:
        drop = drop - np.maximum(out - d, 0) * 2 * slope * d / ramp
    v = np.where(out < 0, -DEPTH, W - np.sign(z) * drop)
    ham = np.diag(v + 2 * H2M / h**2)
    i = np.arange(n)
    ham[i, (i + 1) % n] = -H2M / h**2
    ham[(i + 1) % n, i] = -H2M / h**2
    energy, state = eigh(ham, subset_by_value=(-DEPTH - 1, 3.0))
    weight = np.sum(state[z > SLAB / 2 + d / 2] ** 2, axis=0)
    return energy[weight > 0.5][0]


def onset_cell(low, high, **options):
    return brentq(lambda d: cell_level(d, **options), low, high, xtol=1e-5)


# Electrostatic bounds
bound = W / E0
bound_raw = W / E0 - SLAB / 2

# Screening sheets in a periodic cell: vacuum field from Fourier electrostatics
cell = SLAB + 2 * bound
n = 2048
h = cell / n
z = -cell / 2 + (np.arange(n) + 0.5) * h
width = 0.03
rho = (np.exp(-((z - SLAB / 2) / width) ** 2 / 2)
       - np.exp(-((z + SLAB / 2) / width) ** 2 / 2)) / (width * np.sqrt(2 * np.pi))
k = 2 * np.pi * np.fft.fftfreq(n, h)
rho_k = np.fft.fft(rho)
field_k = np.zeros(n, complex)
field_k[1:] = rho_k[1:] / (1j * k[1:])
sheet_field = np.fft.ifft(field_k).real
centre = n // 2
vacuum = np.argmin(np.abs(z - SLAB / 2 - bound / 2))
charge = -E0 / sheet_field[centre]
field_raw = E0 + charge * sheet_field[vacuum]
open_field = sheet_field - np.sum(z * rho) * h / cell
charge = -E0 / open_field[centre]
field_corrected = E0 + charge * open_field[vacuum]
assert abs(field_raw - vacuum_slope(E0, bound, False)) < 1e-5
assert abs(field_corrected - vacuum_slope(E0, bound, True)) < 1e-5

# Quantum onset: Airy matching against the full cell
length = airy_length(E0)
onset = onset_airy(E0)
kappa = np.sqrt((E0 * onset + W) / H2M)
onset_simple = bound + A1 * length - 1 / kappa
onset_num = onset_cell(2.3, 3.3)
onset_fine = onset_cell(2.7, 2.9, n=1280)
onset_raw = onset_airy(E0, False)
onset_raw_num = onset_cell(1.8, 2.8, corrected=False)
onset_ramp = onset_cell(2.3, 3.3, ramp=RAMP)
assert abs(onset_num - onset_fine) < 0.003
assert abs(onset - onset_fine) < 0.005
assert abs(onset_simple - onset_fine) < 0.01
assert abs(onset_raw - onset_raw_num) < 0.005
assert bound < onset_ramp < onset_num
distances = (bound, 2.6, 3.0)
levels = [cell_level(d) for d in distances]
assert levels[0] > 0 and levels[1] > 0 and levels[2] < 0

# Smearing: closed form against an explicit sum over in-plane wave vectors
dos = 1 / (2 * np.pi * H2M)       # states per eV nm^2, both spins


def spilled(offset):
    return dos * KT * np.log1p(np.exp(-offset / KT))


dk = 0.05
kx = np.arange(-10, 10 + dk / 2, dk)
kinetic = H2M * (kx[:, None] ** 2 + kx[None, :] ** 2)
k_sum = 2 * dk**2 / (2 * np.pi) ** 2 * np.sum(1 / (np.exp((kinetic + 0.2) / KT) + 1))
assert abs(k_sum / spilled(0.2) - 1) < 1e-4
screening = sc.epsilon_0 * E0 * 1e9 / sc.e * 1e-18     # electrons per nm^2
offset = brentq(lambda x: spilled(x) - 0.01 * screening, 0, 3)
onset_smeared = onset - offset / E0

# Real emission: triangular barrier exponent against quadrature
exponent = 4 * W**1.5 / (3 * np.sqrt(H2M) * E0)
integral = quad(lambda s: 2 * np.sqrt(max(W - E0 * s, 0) / H2M), 0, bound)[0]
assert abs(exponent / integral - 1) < 1e-6

# Image attraction missing from semilocal functionals
image = sc.e / (16 * np.pi * sc.epsilon_0 * onset * 1e-9)

print(f"work function: {W:.2f} eV")
print(f"applied field: {E0:.2f} V/nm = {10 * E0:.1f} MV/cm")
print(f"slab electrical thickness: {SLAB:.2f} nm")
print(f"model band bottom below Fermi level: {DEPTH:.1f} eV")
print(f"hbar^2/(2m): {H2M:.5f} eV nm^2")
print(f"electrostatic bound W/F, per side: {bound:.3f} nm")
print(f"total vacuum at bound, centred slab: {2 * bound:.3f} nm")
print(f"cell length at bound: {cell:.3f} nm")
print(f"vacuum field there, dipole corrected: {field_corrected:.4f} V/nm")
print(f"vacuum field there, uncorrected: {field_raw:.4f} V/nm")
print(f"electrostatic bound, uncorrected: {bound_raw:.3f} nm")
print(f"first Airy zero a1: {A1:.4f}")
print(f"Airy length l: {length:.4f} nm")
print(f"hard-wall confinement energy: {A1 * E0 * length:.3f} eV")
print(f"hard-wall delay a1*l: {A1 * length:.4f} nm")
print(f"wall decay constant kappa: {kappa:.2f} 1/nm")
print(f"wall penetration 1/kappa: {1 / kappa:.4f} nm")
print(f"onset, simple formula: {onset_simple:.3f} nm")
print(f"onset, Airy matching: {onset:.3f} nm")
print(f"onset, full cell, 640 points: {onset_num:.4f} nm")
print(f"onset, full cell, 1280 points: {onset_fine:.4f} nm")
print(f"mesh shift: {onset_fine - onset_num:.5f} nm")
print(f"uncorrected onset, Airy matching: {onset_raw:.3f} nm")
print(f"uncorrected onset, full cell: {onset_raw_num:.3f} nm")
for d, level in zip(distances, levels):
    print(f"level at d = {d:.2f} nm, from Fermi level: {level:+.3f} eV")
for f in (1.0, 4.0):
    print(f"field {f:.1f} V/nm: bound {W / f:.3f} nm, onset {onset_airy(f):.3f} nm")
print(f"field reversal width tried: {RAMP:.2f} nm")
print(f"onset with that width: {onset_ramp:.3f} nm")
print(f"Fermi-Dirac smearing kT: {KT:.2f} eV")
print(f"in-plane density of states: {dos:.3f} 1/(eV nm^2)")
print(f"screening charge: {screening:.4f} electrons/nm^2")
print(f"level height for 1% of that charge spilled: {offset:.3f} eV")
print(f"distance for 1% spilled, frozen potential: {onset_smeared:.3f} nm")
print(f"image attraction at onset distance: {image:.3f} eV")
print(f"image energy divided by field: {image / E0:.3f} nm")
print(f"tunnelling exponent: {exponent:.2f}")
print(f"tunnelling factor exp(-exponent): {np.exp(-exponent):.1e}")
print(f"rough hafnia relative permittivity: {EPS_FILM:.0f}")
print(f"linear-response field in film: {10 * E0 / EPS_FILM:.2f} MV/cm")
print("tests ok")
```

It prints:

```
work function: 4.50 eV
applied field: 2.00 V/nm = 20.0 MV/cm
slab electrical thickness: 1.00 nm
model band bottom below Fermi level: 6.0 eV
hbar^2/(2m): 0.03810 eV nm^2
electrostatic bound W/F, per side: 2.250 nm
total vacuum at bound, centred slab: 4.500 nm
cell length at bound: 5.500 nm
vacuum field there, dipole corrected: 2.0000 V/nm
vacuum field there, uncorrected: 2.4444 V/nm
electrostatic bound, uncorrected: 1.750 nm
first Airy zero a1: 2.3381
Airy length l: 0.2671 nm
hard-wall confinement energy: 1.249 eV
hard-wall delay a1*l: 0.6244 nm
wall decay constant kappa: 16.31 1/nm
wall penetration 1/kappa: 0.0613 nm
onset, simple formula: 2.813 nm
onset, Airy matching: 2.815 nm
onset, full cell, 640 points: 2.8149 nm
onset, full cell, 1280 points: 2.8151 nm
mesh shift: 0.00019 nm
uncorrected onset, Airy matching: 2.388 nm
uncorrected onset, full cell: 2.388 nm
level at d = 2.25 nm, from Fermi level: +1.115 eV
level at d = 2.60 nm, from Fermi level: +0.425 eV
level at d = 3.00 nm, from Fermi level: -0.366 eV
field 1.0 V/nm: bound 4.500 nm, onset 5.226 nm
field 4.0 V/nm: bound 1.125 nm, onset 1.564 nm
field reversal width tried: 0.20 nm
onset with that width: 2.751 nm
Fermi-Dirac smearing kT: 0.10 eV
in-plane density of states: 4.177 1/(eV nm^2)
screening charge: 0.1105 electrons/nm^2
level height for 1% of that charge spilled: 0.593 eV
distance for 1% spilled, frozen potential: 2.519 nm
image attraction at onset distance: 0.128 eV
image energy divided by field: 0.064 nm
tunnelling exponent: 32.60
tunnelling factor exp(-exponent): 6.9e-15
rough hafnia relative permittivity: 30
linear-response field in film: 0.67 MV/cm
tests ok
```
